\section{Uniform-surface fit to the kinetics of a non-uniform surface}

\subsection{Problem}

Ethene is hydrogenated on a model supported platinum catalyst at fixed temperature and fixed pressures of ethene and hydrogen. Carbon monoxide at pressure $p$ inhibits the reaction. The model rests on four premises.
\begin{enumerate}
\item A site binds at most one CO molecule, the sites do not interact, and the coverages of ethene and hydrogen are neglected in the site balance. CO adsorption is at equilibrium with constant $K$, so a site is free with probability $1/(1+Kp)$.
\item The turnover rate of a site is proportional to the probability that it is free.
\item The constant $K$ differs from site to site. Sites with $\ln K$ in an interval $d\ln K$ would contribute $w(K)\,d\ln K$ to the turnover frequency if they were free of CO, where
\begin{equation}
w(K)=w_0\,(Kp_0)^m ,\qquad 0<m<1 .
\label{eq:spectrum}
\end{equation}
\item The spectrum is taken in the limit in which its lower end has $Kp\to0$ and its upper end has $Kp\to\infty$ at every pressure considered.
\end{enumerate}
Turnover frequencies are counted per exposed platinum atom.

\textbf{Data.} The assumed model parameters are $m=0.5$ and $w_0=0.5\ \mathrm{s^{-1}}$. The reference pressure, which is also the logarithmic centre of the pressure window, is $p_0=20\ \mathrm{Pa}$. A fitted law is accepted if its ratio to the rate of the model catalyst lies between $1/f$ and $f$ throughout the window, with $f=1.1$.

\textbf{Tasks.}
(a) Find the rate $r_\mathrm{N}(p)$ of the non-uniform surface.
(b) Find the uniform-surface law $r_\mathrm{U}=A/(1+K_\mathrm{U}p)$ that has the same value and the same reaction order in CO at $p_0$.
(c) Calculate the ratio $r_\mathrm{U}/r_\mathrm{N}$ at pressures that differ from $p_0$ by factors of 3 and 10.
(d) Find the widest window centred on $p_0$ in which some uniform-surface law is accepted.

\subsection{Solution}

\textbf{(a) Rate of the non-uniform surface.} The contributions of all sites add up. With $y=Kp$, Eq.~(\ref{eq:spectrum}) gives
\begin{equation}
r_\mathrm{N}=\int_0^\infty \frac{w_0(Kp_0)^m}{1+Kp}\,\frac{dK}{K}
= w_0\left(\frac{p}{p_0}\right)^{-m}\int_0^\infty\frac{y^{m-1}}{1+y}\,dy .
\end{equation}
The last integral equals $\pi/\sin(\pi m)$ for $0<m<1$. Hence
\begin{equation}
r_\mathrm{N}=r_0\left(\frac{p}{p_0}\right)^{-m},\qquad
r_0=\frac{\pi w_0}{\sin(\pi m)} .
\label{eq:power}
\end{equation}
The data give $r_0=1.57\ \mathrm{s^{-1}}$. Every site follows a Langmuir isotherm, yet the sum is a power law of order $-m$ in CO.

\textbf{(b) Tangent uniform-surface law.} Let $u=K_\mathrm{U}p$. The order of the uniform law is
\begin{equation}
\frac{d\ln r_\mathrm{U}}{d\ln p}=-\frac{u}{1+u} .
\end{equation}
It equals $-m$ at $u_0=K_\mathrm{U}p_0=m/(1-m)$. Since $1+u_0=1/(1-m)$, equal rates at $p_0$ require $A=r_0/(1-m)$. Thus
\begin{equation}
K_\mathrm{U}=\frac{m}{(1-m)\,p_0}=0.0500\ \mathrm{Pa^{-1}},\qquad
A=\frac{r_0}{1-m}=3.14\ \mathrm{s^{-1}} .
\label{eq:fit}
\end{equation}

\textbf{(c) Error of the tangent law.} Let $x=\ln(p/p_0)=\ln(u/u_0)$. Equations~(\ref{eq:power}) and (\ref{eq:fit}) give the ratio
\begin{equation}
\rho=\frac{r_\mathrm{U}}{r_\mathrm{N}}=\frac{e^{mx}}{1-m+m\,e^{x}} .
\label{eq:ratio}
\end{equation}
Two differentiations of its logarithm yield
\begin{equation}
\frac{d\ln\rho}{dx}=m-\frac{m\,e^x}{1-m+m\,e^x},\qquad
\frac{d^2\ln\rho}{dx^2}=-\frac{m(1-m)\,e^x}{(1-m+m\,e^x)^2} .
\end{equation}
At $x=0$ both $\ln\rho$ and its slope vanish. The second derivative is negative for every $x$, so the tangent law lies below the power law on both sides of $p_0$. Expansion about $x=0$ gives
\begin{equation}
\ln\rho=-\tfrac12\,m(1-m)\left[\ln\frac{u}{u_0}\right]^2+O(x^3) .
\label{eq:quadratic}
\end{equation}
For $m=1/2$ one has $u_0=1$ and $x=\ln u$, and Eq.~(\ref{eq:ratio}) becomes
\begin{equation}
\rho=\frac{2\sqrt{u}}{1+u}=\frac{1}{\cosh\left(\tfrac12\ln u\right)} .
\label{eq:cosh}
\end{equation}
The numerical values follow. The last column contains the quadratic term of Eq.~(\ref{eq:quadratic}) alone, in the form $\rho_2=\exp[-m(1-m)x^2/2]$.

\begin{center}
\begin{tabular}{ccccc}
\hline
$p$ (Pa) & $r_\mathrm{N}$ ($\mathrm{s^{-1}}$) & $r_\mathrm{U}$ ($\mathrm{s^{-1}}$) & $\rho$ & $\rho_2$ \\
\hline
2.00 & 4.97 & 2.86 & 0.575 & 0.515 \\
6.67 & 2.72 & 2.36 & 0.866 & 0.860 \\
60.0 & 0.907 & 0.785 & 0.866 & 0.860 \\
200 & 0.497 & 0.286 & 0.575 & 0.515 \\
\hline
\end{tabular}
\end{center}

The ratio is the same for a pressure raised or lowered by a given factor, because Eq.~(\ref{eq:cosh}) is even in $\ln u$.

\textbf{(d) Widest window.} The tangent law errs in one direction, so a larger prefactor can share the error between the centre and the ends. To include every possible fit, take a uniform law $A'/(1+K'p)$ with arbitrary positive constants and write $K'p_0=e^{-s}$. For $m=1/2$ its ratio to $r_\mathrm{N}$ is
\begin{equation}
\rho'(x)=\frac{A'}{r_0}\,\frac{e^{x/2}}{1+e^{x-s}}
=\frac{A'e^{s/2}}{2r_0}\,\frac{1}{\cosh[(x-s)/2]} .
\end{equation}
Let the window be $-L\le x\le L$. A reversal of the signs of $x$ and $s$ leaves the hyperbolic factor unchanged, so it suffices to treat $s\ge0$. The centre and the lower end then give
\begin{equation}
\frac{\rho'(0)}{\rho'(-L)}=\frac{\cosh[(L+s)/2]}{\cosh(s/2)}\ \ge\ \cosh\frac{L}{2} .
\label{eq:bound}
\end{equation}
The inequality holds because the logarithm of the quotient has the derivative $\frac12\{\tanh[(L+s)/2]-\tanh(s/2)\}>0$ with respect to $s$, so the quotient is smallest at $s=0$.

If the fit is accepted, the ratio of any two values of $\rho'$ is at most $f^2$. Equation~(\ref{eq:bound}) therefore requires $\cosh(L/2)\le f^2$. This condition is also sufficient: the choice $s=0$, $A'=fA$ gives $\rho'=f$ at the centre and $\rho'=f/\cosh(L/2)\ge1/f$ at both ends, with intermediate values between. The greatest half-width is
\begin{equation}
L_{\max}=2\,\mathrm{arcosh}\,f^2=1.27 .
\end{equation}
The window extends from $p_0e^{-L_{\max}}=5.59\ \mathrm{Pa}$ to $p_0e^{L_{\max}}=71.5\ \mathrm{Pa}$, a ratio of 12.8 between its ends. The accepted law has $K'=K_\mathrm{U}=0.0500\ \mathrm{Pa^{-1}}$ and $A'=3.46\ \mathrm{s^{-1}}$.

For a window that reaches a factor of 10 to each side of $p_0$, Eq.~(\ref{eq:bound}) shows that every uniform law is wrong somewhere by a factor of at least $\sqrt{\cosh(\frac12\ln10)}=1.32$, upward or downward. This exceeds $f$, so no uniform law is accepted there.

\textbf{Consequence.} In the narrower window the uniform-surface law passes the test although the model surface has a broad spectrum of adsorption constants. This is the paradox of Langmuir kinetics: an accepted Langmuir fit does not establish a uniform surface. The fitted constant does not identify a class of sites either. The power law has no pressure scale of its own, so a tangent fit at another pressure $p_1$ gives $K_\mathrm{U}=m/[(1-m)p_1]$. If the centre of the window is moved to $10p_0$, the fitted adsorption constant falls to 0.00500 $\mathrm{Pa^{-1}}$ on the same catalyst.